# The averaged coupled-pair functional and its relation to CI, AQCC and CEPA(0): a numerical check

```python
"""
Result under test: for n identical noninteracting electron pairs (N = 2n), with
an external space that holds all excitations of one pair at a time, the
functional  F_g = <ref+ext|H-E0|ref+ext> / (1 + g <ext|ext>)  has the minimum
n*eps(n*g), where eps(gamma) is the one-pair minimum with norm factor gamma.
Therefore g = 2/N (ACPF) gives n times the exact pair correlation energy.
Symbols: E0 reference energy; ext external function; g norm factor;
CI g=1, AQCC g=1-(N-2)(N-3)/(N(N-1)), CEPA(0) g=0.
t, w: poles and squared couplings in E = -sum_k w_k/(t_k - g E).
Energies are in hartree, lengths in bohr.
"""
from itertools import combinations
import numpy as np
from scipy import constants
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from pyscf import gto, scf, ao2mo, ci
from pyscf.fci import cistring, direct_spin1

SPACING = 2000.0
BOND = 1.4
LONG_BOND = 2.8
METHODS = ("CI", "AQCC", "ACPF", "CEPA(0)")


def norm_factor(method, n_el):
    if method == "CI":
        return 1.0
    if method == "ACPF":
        return 2.0 / n_el
    if method == "AQCC":
        return 1.0 - (n_el - 2) * (n_el - 3) / (n_el * (n_el - 1))
    return 0.0


def hydrogen_cluster(bonds):
    """RHF reference and the determinant CISD problem of distant H2 molecules."""
    atoms = []
    for k, r in enumerate(bonds):
        atoms.append(("H", (SPACING * k, 0.0, 0.0)))
        atoms.append(("H", (SPACING * k, 0.0, r)))
    mol = gto.M(atom=atoms, basis="6-31g", unit="Bohr", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-12, 1e-8, 100
    mf.kernel()
    assert mf.converged
    orb = mf.mo_coeff
    norb, nocc = orb.shape[1], len(bonds)
    nelec = (nocc, nocc)
    h1 = orb.T @ mf.get_hcore() @ orb
    eri = ao2mo.kernel(mol, orb)
    h2 = direct_spin1.absorb_h1e(h1, eri, norb, nelec, 0.5)
    strings = cistring.make_strings(range(norb), nocc)
    occupied = (1 << nocc) - 1
    rank = np.array([nocc - bin(int(x) & occupied).count("1") for x in strings])
    level = rank[:, None] + rank[None, :]
    external = (level == 1) | (level == 2)
    unit = np.zeros(level.shape)
    unit[0, 0] = 1.0
    column = direct_spin1.contract_2e(h2, unit, norb, nelec).reshape(level.shape)
    e_ref = column[0, 0]
    assert abs(e_ref + mol.energy_nuc() - mf.e_tot) < 1e-8
    # Brillouin's theorem: singles do not couple to the reference
    assert np.max(np.abs(column[level == 1])) < 1e-6

    def apply_external(vec):
        full = np.zeros(level.shape)
        full[external] = vec
        out = direct_spin1.contract_2e(h2, full, norb, nelec)
        return out.reshape(level.shape)[external] - e_ref * vec

    return dict(mf=mf, h1=h1, eri=eri, norb=norb, nelec=nelec, e_ref=e_ref,
                v=column[external].copy(), apply=apply_external)


def pole_data(system):
    """Lanczos from the coupling vector; stops when its Krylov space closes."""
    v = system["v"]
    basis, alpha, beta = [v / np.linalg.norm(v)], [], []
    while True:
        vec = system["apply"](basis[-1])
        alpha.append(vec @ basis[-1])
        for _ in range(2):
            for q in basis:
                vec = vec - (q @ vec) * q
        size = np.linalg.norm(vec)
        if size < 1e-6 or len(basis) == 40:
            break
        beta.append(size)
        basis.append(vec / size)
    t, u = eigh_tridiagonal(np.array(alpha), np.array(beta))
    assert t[0] > 0
    return t, (v @ v) * u[0] ** 2


def solve_energy(poles, g):
    t, w = poles
    lowest = -np.sum(w / t)
    if g == 0:
        return lowest
    return brentq(lambda e: e + np.sum(w / (t - g * e)), 1.001 * lowest, 0.0,
                  xtol=1e-15, rtol=1e-14)


def external_norm(poles, g):
    t, w = poles
    return np.sum(w / (t - g * solve_energy(poles, g)) ** 2)


def full_ci_correlation(system):
    e, _ = direct_spin1.kernel(system["h1"], system["eri"], system["norb"],
                               system["nelec"], pspace_size=1000)
    return e - system["e_ref"]


# ---- model of three pairs: product cancellation and averaging identity ----
rng = np.random.default_rng(7)
h = np.array([[0.0, 0.20, 0.10], [0.20, 0.90, 0.15], [0.10, 0.15, 1.40]])
one = np.eye(3)
H3 = (np.kron(np.kron(h, one), one) + np.kron(np.kron(one, h), one)
      + np.kron(np.kron(one, one), h))


def pair_numerator(chi):
    return 2 * h[0, 1:] @ chi + chi @ h[1:, 1:] @ chi


chi = rng.normal(size=2)
p = np.concatenate(([1.0], chi))
product = np.kron(np.kron(p, p), p)
ratio = product @ H3 @ product / (product @ product)
assert abs(ratio - 3 * pair_numerator(chi) / (1 + chi @ chi)) < 1e-12

val, vecs = np.linalg.eigh(h)
eps_model, p = val[0], vecs[:, 0] / vecs[0, 0]
product = np.kron(np.kron(p, p), p).reshape(3, 3, 3)
excited = np.sum(np.indices((3, 3, 3)) > 0, axis=0)
two_excited = np.where(excited == 2, product, 0.0)
feedback = (H3 @ two_excited.ravel()).reshape(3, 3, 3)[1:, 0, 0]
assert np.allclose(feedback, 2 * eps_model * p[1:], atol=1e-12)

for g in (0.2, 1 / 3, 1.0):
    gamma = 3 * g
    eps_gamma = eigh(h, np.diag([1.0, gamma, gamma]), eigvals_only=True)[0]
    for _ in range(200):
        chis = rng.normal(scale=0.5, size=(3, 2))
        psi = np.zeros((3, 3, 3))
        psi[0, 0, 0] = 1.0
        psi[1:, 0, 0], psi[0, 1:, 0], psi[0, 0, 1:] = chis
        psi = psi.ravel()
        value = psi @ H3 @ psi / (1 + g * (psi @ psi - 1))
        d = np.array([1 + gamma * c @ c for c in chis])
        members = np.array([pair_numerator(c) for c in chis]) / d
        assert abs(value - 3 * np.sum(d / d.sum() * members)) < 1e-11
        assert value >= 3 * eps_gamma - 1e-11


# ---- model of two pairs: when extra product configurations spoil exactness ----
def two_pair_error(pair_h, kept, is_external, g=0.5):
    big = np.kron(pair_h, one) + np.kron(one, pair_h)
    idx = [3 * i + j for i, j in kept]
    metric = np.diag([g if is_external(i, j) else 1.0 for i, j in kept])
    root = eigh(big[np.ix_(idx, idx)], metric, eigvals_only=True)[0]
    return root - 2 * np.linalg.eigvalsh(pair_h)[0]


def singles_error(f):
    # pair states: reference, single, double; f couples reference and single
    m = np.array([[0.0, f, 0.2], [f, 0.6, 0.15], [0.2, 0.15, 1.2]])
    kept = [(0, 0), (0, 1), (1, 0), (1, 1), (0, 2), (2, 0)]
    return two_pair_error(m, kept, lambda i, j: i + j > 0)


def relaxation_error(k):
    # pair states: reference, second reference-space state, external state
    m = np.array([[0.0, 0.0, 0.3], [0.0, 0.3, k], [0.3, k, 1.0]])
    kept = [(i, j) for i in range(3) for j in range(3) if (i, j) != (2, 2)]
    return two_pair_error(m, kept, lambda i, j: 2 in (i, j))


assert abs(singles_error(0.0)) < 1e-12 and abs(singles_error(0.2)) > 1e-5
assert abs(relaxation_error(0.0)) < 1e-12 and abs(relaxation_error(0.3)) > 1e-5

# a negative external eigenvalue makes the lowest root collapse as g -> 0
collapse = eigh(np.array([[0.0, 0.1], [0.1, -0.1]]), np.diag([1.0, 1e-3]),
                eigvals_only=True)[0]
assert collapse < -50

# AQCC factor: explicit count of electron pairs that share an electron
for n_el in (2, 3, 4, 6, 10):
    pairs = list(combinations(range(n_el), 2))
    touching = sum(bool(set(a) & set(b)) for a in pairs for b in pairs)
    assert abs(touching / len(pairs) ** 2 - norm_factor("AQCC", n_el)) < 1e-12

# ---- hydrogen molecules ----
systems = {n: hydrogen_cluster([BOND] * n) for n in (1, 2, 3)}
poles = {n: pole_data(systems[n]) for n in systems}
eps = full_ci_correlation(systems[1])
assert abs(full_ci_correlation(systems[2]) - 2 * eps) < 1e-7

energy = {}
for n in systems:
    for method in METHODS:
        g = norm_factor(method, 2 * n)
        energy[n, method] = solve_energy(poles[n], g)
        assert abs(energy[n, method] - n * solve_energy(poles[1], n * g)) < 1e-7
    assert abs(energy[n, "ACPF"] - n * eps) < 1e-7
    library = ci.CISD(systems[n]["mf"])
    library.conv_tol = 1e-10
    library.kernel()
    assert abs(library.e_corr - energy[n, "CI"]) < 1e-6
for n in (2, 3):
    assert (energy[n, "CEPA(0)"] < energy[n, "ACPF"] - 1e-6
            < energy[n, "AQCC"] - 2e-6 < energy[n, "CI"] - 3e-6)
assert max(energy[1, m] for m in METHODS[:3]) - min(
    energy[1, m] for m in METHODS[:3]) < 1e-12

# dense generalized eigenproblem of the dimer, no Krylov reduction
dim = len(systems[2]["v"])
dense = np.zeros((dim + 1, dim + 1))
dense[0, 1:] = dense[1:, 0] = systems[2]["v"]
dense[1:, 1:] = np.array([systems[2]["apply"](row) for row in np.eye(dim)])
for method in METHODS[:3]:
    metric = np.diag([1.0] + [norm_factor(method, 4)] * dim)
    root = eigh(dense, metric, eigvals_only=True)[0]
    assert abs(root - energy[2, method]) < 1e-8
linear = -systems[2]["v"] @ np.linalg.solve(dense[1:, 1:], systems[2]["v"])
assert abs(linear - energy[2, "CEPA(0)"]) < 1e-8

# slope of the energy with respect to the norm factor
g, step = 1 / 3, 1e-4
slope = (solve_energy(poles[3], g + step) - solve_energy(poles[3], g - step)) / (2 * step)
s3 = external_norm(poles[3], g)
slope_formula = -energy[3, "ACPF"] * s3 / (1 + g * s3)
assert slope > 0 and abs(slope - slope_formula) < 1e-7

# square-root growth of the CI correlation energy
coupling = np.linalg.norm(systems[1]["v"])
many = 1e8
growth = many * solve_energy(poles[1], many) / (-np.sqrt(many) * coupling)
assert abs(growth - 1) < 2e-3

# unlike pairs
long_system = hydrogen_cluster([LONG_BOND])
long_poles = pole_data(long_system)
eps_long = full_ci_correlation(long_system)
mixed = pole_data(hydrogen_cluster([BOND, LONG_BOND]))
mixed_acpf = solve_energy(mixed, norm_factor("ACPF", 4))
mixed_cepa = solve_energy(mixed, 0.0)
cepa_sum = solve_energy(poles[1], 0.0) + solve_energy(long_poles, 0.0)
assert abs(mixed_cepa - cepa_sum) < 1e-7
assert mixed_acpf < eps + eps_long - 1e-5

# ---- printed numbers ----
to_kj = constants.physical_constants["Hartree energy"][0] * constants.N_A / 1000
s1 = external_norm(poles[1], 1.0)
print(f"H2 bond {BOND} bohr, spacing {SPACING:.0f} bohr, RHF/6-31G")
print(f"RHF total energy of one H2: {systems[1]['mf'].e_tot:.6f} hartree")
print(f"full CI pair correlation energy eps: {eps:.6f} hartree")
print(f"pair external norm s: {s1:.6f}")
print(f"pair numerator a = eps(1+s): {eps * (1 + s1):.6f} hartree")
print(f"pair coupling norm |v|: {coupling:.6f} hartree")
print("Correlation energies, hartree (g in brackets)")
for n in systems:
    print(f"n={n}: exact {n * eps:.6f}")
    for m in METHODS:
        print(f"  {m} [{norm_factor(m, 2 * n):.4f}] {energy[n, m]:.6f}")
print("Errors for n=3 against exact")
for m in METHODS:
    err = energy[3, m] - 3 * eps
    print(f"  {m}: {err + 0.0:+.6f} hartree = {err * to_kj + 0.0:+.3f} kJ/mol")
print("Energy per pair from one-pair data, hartree")
for n in (10, 100):
    for m in METHODS:
        gam = n * norm_factor(m, 2 * n)
        print(f"  n={n} {m}: gamma {gam:.4f}, {solve_energy(poles[1], gam):.6f}")
print(f"n=3 ACPF external norm: {s3:.6f}")
print(f"n=3 dE/dg at g=1/3: {slope:.6f} hartree")
print(f"CI energy / (-sqrt(n)|v|) at n=1e8: {growth:.5f}")
print(f"Unlike pair, bond {LONG_BOND} bohr: exact {eps_long:.6f} hartree")
print(f"mixed dimer exact sum: {eps + eps_long:.6f} hartree")
print(f"mixed dimer ACPF: {mixed_acpf:.6f} hartree")
print(f"mixed dimer CEPA(0): {mixed_cepa:.6f} hartree")
print(f"sum of separate CEPA(0): {cepa_sum:.6f} hartree")
print(f"model error, singles coupling 0.2: {singles_error(0.2):+.6f} hartree")
print(f"model error, relaxing reference: {relaxation_error(0.3):+.6f} hartree")
print("ALL CHECKS PASSED")
```

Output:

```
H2 bond 1.4 bohr, spacing 2000 bohr, RHF/6-31G
RHF total energy of one H2: -1.126743 hartree
full CI pair correlation energy eps: -0.024936 hartree
pair external norm s: 0.014655
pair numerator a = eps(1+s): -0.025302 hartree
pair coupling norm |v|: 0.223386 hartree
Correlation energies, hartree (g in brackets)
n=1: exact -0.024936
  CI [1.0000] -0.024936
  AQCC [1.0000] -0.024936
  ACPF [1.0000] -0.024936
  CEPA(0) [0.0000] -0.025308
n=2: exact -0.049873
  CI [1.0000] -0.049174
  AQCC [0.8333] -0.049402
  ACPF [0.5000] -0.049873
  CEPA(0) [0.0000] -0.050616
n=3: exact -0.074809
  CI [1.0000] -0.072772
  AQCC [0.6000] -0.073965
  ACPF [0.3333] -0.074809
  CEPA(0) [0.0000] -0.075924
Errors for n=3 against exact
  CI: +0.002037 hartree = +5.347 kJ/mol
  AQCC: +0.000844 hartree = +2.215 kJ/mol
  ACPF: -0.000000 hartree = -0.000 kJ/mol
  CEPA(0): -0.001115 hartree = -2.929 kJ/mol
Energy per pair from one-pair data, hartree
  n=10 CI: gamma 10.0000, -0.022368
  n=10 AQCC: gamma 1.9474, -0.024605
  n=10 ACPF: gamma 1.0000, -0.024936
  n=10 CEPA(0): gamma 0.0000, -0.025308
  n=100 CI: gamma 100.0000, -0.014163
  n=100 AQCC: gamma 1.9950, -0.024589
  n=100 ACPF: gamma 1.0000, -0.024936
  n=100 CEPA(0): gamma 0.0000, -0.025308
n=3 ACPF external norm: 0.043965
n=3 dE/dg at g=1/3: 0.003242 hartree
CI energy / (-sqrt(n)|v|) at n=1e8: 0.99949
Unlike pair, bond 2.8 bohr: exact -0.055624 hartree
mixed dimer exact sum: -0.080561 hartree
mixed dimer ACPF: -0.081896 hartree
mixed dimer CEPA(0): -0.087447 hartree
sum of separate CEPA(0): -0.087447 hartree
model error, singles coupling 0.2: -0.008924 hartree
model error, relaxing reference: +0.002537 hartree
ALL CHECKS PASSED
```
